# Anisotropic displacement parameters: conversions, $U_{\rm eq}$ and probability ellipsoids

## Premises and conventions

I treat one atom in a periodic crystal with cell vectors $\mathbf a_1,\mathbf a_2,\mathbf a_3$, which may be triclinic. Its displacement $\mathbf u$ from the mean site is jointly Gaussian, with zero mean and a positive definite covariance matrix. A harmonic crystal in thermal equilibrium satisfies the Gaussian premise: $\mathbf u$ is a linear combination of independent real normal coordinates, and each of these has a Gaussian distribution by Bloch's theorem for the harmonic oscillator.

My reciprocal vectors carry no factor $2\pi$:

$$\mathbf a_i\cdot\mathbf a_j^*=\delta_{ij},\qquad a_i^*=|\mathbf a_i^*| .$$

The metric is $G_{ij}=\mathbf a_i\cdot\mathbf a_j$. Its inverse has the elements $\mathbf a_i^*\cdot\mathbf a_j^*$, so $a_i^*=\sqrt{(G^{-1})_{ii}}$. A reflection has the vector $\mathbf h=\sum_i h_i\mathbf a_i^*$ with integer $h_i$. Every double sum below runs over all nine pairs $(i,j)$, so each off-diagonal element enters twice.

I write the displacement in two ways:

$$\mathbf u=\sum_i x_i\,\mathbf a_i=\sum_i \eta_i\,a_i^*\,\mathbf a_i,\qquad x_i=a_i^*\eta_i .$$

The $x_i$ are dimensionless fractional displacements. The $\eta_i$ are lengths, because $a_i^*\mathbf a_i$ is dimensionless. I define the tabulated parameters by

$$U^{ij}=\langle\eta_i\eta_j\rangle .$$

## Step 1: the attenuation factor

The displacement multiplies the atom's scattering amplitude by $T(\mathbf h)=\langle e^{2\pi i\,\mathbf h\cdot\mathbf u}\rangle$. The scalar $s=\mathbf h\cdot\mathbf u$ is a linear combination of jointly Gaussian variables, so it is Gaussian with zero mean and variance $\sigma^2=\langle(\mathbf h\cdot\mathbf u)^2\rangle$. The sine part of the average vanishes because the distribution is even. The cosine part gives

$$T=\int_{-\infty}^{\infty}\frac{e^{-s^2/2\sigma^2}}{\sqrt{2\pi}\,\sigma}\cos(2\pi s)\,ds=e^{-2\pi^2\sigma^2}.$$

From $\mathbf a_i\cdot\mathbf a_j^*=\delta_{ij}$ I get $\mathbf h\cdot\mathbf u=\sum_i h_ix_i$, and therefore

$$\sigma^2=\sum_{ij}h_ih_j\langle x_ix_j\rangle=\sum_{ij}h_ih_j\,a_i^*a_j^*\,U^{ij}.$$

## Step 2: $\beta$, $B$ and $U$

The dimensionless parameters are defined by $T=\exp(-\sum_{ij}\beta^{ij}h_ih_j)$ with symmetric $\beta^{ij}$. The exponents must agree for every $\mathbf h$, so I can compare coefficients:

$$\boxed{\beta^{ij}=2\pi^2a_i^*a_j^*U^{ij}}$$

The $B$ parameters are defined by

$$T=\exp\Big(-\tfrac14\sum_{ij}B^{ij}a_i^*a_j^*h_ih_j\Big).$$

Comparison with the same exponent gives $B^{ij}/4=2\pi^2U^{ij}$, hence

$$\boxed{B^{ij}=8\pi^2U^{ij}}$$

There is no sum over repeated indices in either box.

## Step 3: the Cartesian tensor

The $\eta_i$ refer to axes that are in general oblique and not of unit length. To obtain lengths and angles I go to an orthonormal frame. Let the columns of $A$ be the Cartesian components of $\mathbf a_1,\mathbf a_2,\mathbf a_3$, so that $A^{\mathsf T}A=G$. Let $D$ be the diagonal matrix with elements $a_i^*$. From now on $\mathbf u$ also denotes the column of Cartesian components. Then

$$\mathbf u=Ax=AD\eta .$$

With $M=DUD=\langle xx^{\mathsf T}\rangle$, the Cartesian covariance is

$$U_C=\langle\mathbf u\mathbf u^{\mathsf T}\rangle=AMA^{\mathsf T}.$$

For the frame I put $\mathbf a_1$ along the first axis and $\mathbf a_2$ in the plane of the first two. Let $\omega_{ij}$ be the angle between $\mathbf a_i$ and $\mathbf a_j$, and $C_{ij}=\cos\omega_{ij}$. Then

$$A=\begin{pmatrix}a_1&a_2C_{12}&a_3C_{13}\\0&a_2\sin\omega_{12}&a_3\dfrac{C_{23}-C_{13}C_{12}}{\sin\omega_{12}}\\0&0&\dfrac{a_3v}{\sin\omega_{12}}\end{pmatrix},$$

$$v^2=1-C_{12}^2-C_{13}^2-C_{23}^2+2C_{12}C_{13}C_{23}.$$

The scalar products of the columns reproduce $G$.

## Step 4: the equivalent isotropic parameter

I define $U_{\rm eq}$ as the mean-square displacement along a unit vector $\mathbf n$, averaged over all directions of $\mathbf n$. For fixed $\mathbf n$ the mean-square displacement is $\mathbf n^{\mathsf T}U_C\mathbf n$. In the average over the sphere, $n_kn_l$ with $k\ne l$ vanishes under the reflection $n_k\to-n_k$. The three averages of $n_k^2$ are equal by symmetry and sum to 1, so each is $1/3$. Hence

$$U_{\rm eq}=\tfrac13\operatorname{tr}U_C=\tfrac13\langle|\mathbf u|^2\rangle .$$

The cyclic property of the trace gives $\operatorname{tr}(AMA^{\mathsf T})=\operatorname{tr}(MA^{\mathsf T}A)=\operatorname{tr}(MG)$. Written out,

$$\boxed{U_{\rm eq}=\frac13\sum_{ij}U^{ij}a_i^*a_j^*\,(\mathbf a_i\cdot\mathbf a_j)}$$

and correspondingly $B_{\rm eq}=8\pi^2U_{\rm eq}$.

As a check I take isotropic motion, $U_C=U_0\mathbf 1$. Then $M=U_0A^{-1}A^{-\mathsf T}=U_0G^{-1}$, and

$$U^{ij}=U_0\,\frac{\mathbf a_i^*\cdot\mathbf a_j^*}{a_i^*a_j^*}.$$

The off-diagonal elements are $U_0$ times the cosines of the reciprocal angles, so in an oblique cell isotropic motion can have nonzero $U^{ij}$ for $i\neq j$. The boxed formula returns $U_{\rm eq}=U_0\operatorname{tr}(G^{-1}G)/3=U_0$, as it must.

## Step 5: ellipsoids of constant density

The probability density of $\mathbf u$ is

$$\rho(\mathbf u)=\frac{1}{(2\pi)^{3/2}\sqrt{\det U_C}}\exp\left(-\tfrac12\mathbf u^{\mathsf T}U_C^{-1}\mathbf u\right).$$

Its surfaces of constant density are the ellipsoids $\mathbf u^{\mathsf T}U_C^{-1}\mathbf u=c^2$. Substituting $\mathbf u=AD\eta$ and $U_C=(AD)U(AD)^{\mathsf T}$, I find

$$\mathbf u^{\mathsf T}U_C^{-1}\mathbf u=\eta^{\mathsf T}U^{-1}\eta .$$

The tabulated matrix $U$ therefore belongs with the components $\eta$, and Cartesian components need $U_C$.

Let $\lambda_k$ be the eigenvalues of $U_C$. Along the corresponding unit eigenvector the surface condition reads $r^2/\lambda_k=c^2$, so the semi-axes are

$$r_k=c\sqrt{\lambda_k}.$$

Since $A^{-1}U_CA=MG$, the $\lambda_k$ are also the eigenvalues of $MG$, and they can be found without choosing a Cartesian frame.

## Step 6: the enclosed probability

I set $\mathbf w=U_C^{-1/2}\mathbf u$. Its three components are independent standard Gaussian variables, and the ellipsoid becomes the sphere $|\mathbf w|=c$. Thus $|\mathbf w|^2$ has the chi-square distribution with three degrees of freedom, and

$$p(c)=\frac{4\pi}{(2\pi)^{3/2}}\int_0^c r^2e^{-r^2/2}\,dr=\sqrt{\frac2\pi}\int_0^c r^2e^{-r^2/2}\,dr .$$

Integration by parts, with $r\cdot re^{-r^2/2}$ as the product, gives

$$\boxed{p(c)=\operatorname{erf}\frac{c}{\sqrt2}-\sqrt{\frac2\pi}\,c\,e^{-c^2/2}}$$

The integrand is positive for $r>0$, so $p$ increases from 0 to 1 and each probability between these limits fixes one $c$. The condition $p=1/2$ gives $c=$ 1.538. The surface $c=1$, whose semi-axes are the root-mean-square displacements along the principal axes, encloses a probability of 0.199.

## Numerical illustration: a triclinic channel crystal

I take a model atom in a triclinic layered semiconductor that serves as a two-dimensional transistor channel. All cell and displacement parameters are assumed. The cell edges are $a_1=$ 6 Å, $a_2=$ 6.5 Å and $a_3=$ 7 Å. The angles are $\omega_{23}=$ 80°, $\omega_{13}=$ 100° and $\omega_{12}=$ 115°.

The metric gives $a_1^*=$ 0.185 Å⁻¹, $a_2^*=$ 0.171 Å⁻¹ and $a_3^*=$ 0.146 Å⁻¹. The second column of the table holds the assumed input; Step 2 gives the other two.

| $ij$ | $U^{ij}$ (Å²) | $B^{ij}$ (Å²) | $\beta^{ij}$ |
|---|---|---|---|
| 11 | 0.008 | 0.632 | 0.00541 |
| 22 | 0.006 | 0.474 | 0.00346 |
| 33 | 0.012 | 0.947 | 0.00505 |
| 12 | 0.001 | 0.0790 | 6.24 × 10⁻⁴ |
| 13 | 0.001 | 0.0790 | 5.33 × 10⁻⁴ |
| 23 | −0.001 | −0.0790 | −4.92 × 10⁻⁴ |

For the reflection $(h_1,h_2,h_3)=(2,1,3)$ the exponent $\sum_{ij}\beta^{ij}h_ih_j$ is 0.0765, so the amplitude factor is $T=$ 0.926.

The metric sum of Step 4 gives $U_{\rm eq}=$ 0.00932 Å² and $B_{\rm eq}=$ 0.736 Å². One third of the plain sum $U^{11}+U^{22}+U^{33}$ would be 0.00867 Å², which is too small here because it ignores the oblique axes.

The eigenvalues of $U_C$ are 0.00543, 0.0103 and 0.0122 Å². All are positive, so the assumed parameters satisfy the premise. The middle eigenvalue of the tabulated matrix $U$ is 0.00835 Å², smaller than the middle principal mean-square displacement; diagonalising $U$ itself would give a wrong ellipsoid.

With $c=$ 1.538, the ellipsoid that encloses half the probability has the semi-axes 0.113 Å, 0.156 Å and 0.170 Å.